# Sensitivity factor of a depth profile from an implant of known dose: test program

```python
"""
Sensitivity factor in secondary-ion depth profiling.
Result under test:  F = D / (dz * S),  dz = L / N
  F  sensitivity factor (cm^-3), defined by concentration = F * signal ratio
  D  retained implant dose (cm^-2);  L  profiled depth;  N  number of cycles
  S  sum over cycles of (impurity signal / matrix signal)
Independent road: a crater is eroded cycle by cycle, the atoms removed in each
counting window are integrated, and F is known from the ion yields as
n * y_mat / y_imp, with n the matrix atomic density and y the detected ions
per sputtered atom. Depths are in nm, concentrations in cm^-3.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.stats import norm

CM_PER_NM = 1e-7
WINDOW = 0.4              # fraction of a cycle spent on each detected mass

# Given data of the exercise
dose = 1e15
depth = 500.0
cycles = 200
ratio_sum = 0.4

# Silicon: eight atoms per cubic cell
lattice_cm = constants.physical_constants["lattice parameter of silicon"][0] * 100
n_si = 8 / lattice_cm**3

# Rough implant shape and round instrument values
mean_depth, spread = 150.0, 50.0
matrix_counts = 1e5       # per one-second window
dead_time = 20e-9         # s
background = 1e17         # cm^-3, equivalent concentration
drift = 0.05              # erosion rate runs from 1+drift to 1-drift
u_dose, u_depth = 0.02, 0.02


def sensitivity(total_dose, total_depth, n_cycles, summed_ratio):
    return total_dose / (total_depth * CM_PER_NM / n_cycles * summed_ratio)


def normalized(shape):
    """Concentration profile holding the whole dose inside the record."""
    area = quad(shape, 0, depth, limit=200)[0] * CM_PER_NM
    return lambda z: dose * shape(z) / area


nodes, weights = np.polynomial.legendre.leggauss(6)


def signals(conc, widths, y_imp, y_mat, displaced=False):
    """Detected ions per unit crater area in the two windows of each cycle."""
    starts = np.concatenate(([0.0], np.cumsum(widths)[:-1]))

    def removed(density, offset):
        z = starts[:, None] + widths[:, None] * (offset + WINDOW * (nodes + 1) / 2)
        return WINDOW * widths * CM_PER_NM * (density(z) @ weights) / 2

    impurity = y_imp * removed(conc, 0.0)
    matrix = y_mat * removed(lambda z: n_si - float(displaced) * conc(z), 0.5)
    return impurity, matrix


def gaussian(z):
    return np.exp(-(z - mean_depth)**2 / (2 * spread**2))


def skewed(z):
    return z**2 * np.exp(-z / 40.0)


def double_peak(z):
    return (np.exp(-(z - 120)**2 / (2 * 25**2))
            + 0.5 * np.exp(-(z - 300)**2 / (2 * 40**2)))


equal = np.full(cycles, depth / cycles)

# Recovery of the yield-defined factor, for several shapes and yields.
# The yields cancel in the relative error, so only the shapes are distinct tests.
# Tolerance: each mass samples only part of a cycle, an edge error below 1e-3.
worst = 0.0
for shape in (gaussian, skewed, double_peak):
    for y_imp, y_mat in ((1e-3, 3e-4), (2e-5, 7e-4), (4e-4, 4e-4)):
        imp, mat = signals(normalized(shape), equal, y_imp, y_mat)
        found = sensitivity(dose, depth, cycles, np.sum(imp / mat))
        worst = max(worst, abs(found / (n_si * y_mat / y_imp) - 1))
assert worst < 5e-4

# The exercise itself
factor = sensitivity(dose, depth, cycles, ratio_sum)
assert abs(factor / 1e22 - 1) < 1e-12
yield_ratio = n_si / factor

# Forward model of the example: the given sum must come back
profile = normalized(gaussian)
imp, mat = signals(profile, equal, yield_ratio, 1.0)
ratios = imp / mat
assert abs(np.sum(ratios) / ratio_sum - 1) < 5e-4
peak = factor * ratios.max()
assert abs(peak / profile(mean_depth) - 1) < 2e-3
pooled = imp.sum() / mat.sum()
assert abs(pooled * cycles / ratio_sum - 1) < 5e-4


def shift(summed_ratio):
    """Relative error of the factor caused by a disturbed sum."""
    return sensitivity(dose, depth, cycles, summed_ratio) / factor - 1


# Too few cycles: the sum no longer stands for the integral
few = 4
imp4, mat4 = signals(profile, np.full(few, depth / few), yield_ratio, 1.0)
coarse = sensitivity(dose, depth, few, np.sum(imp4 / mat4)) / factor - 1
assert abs(coarse) > 0.02

# Beam-current drift changes erosion and both signals together
trend = np.linspace(1 + drift, 1 - drift, cycles)
imp_b, mat_b = signals(profile, equal * trend, yield_ratio, 1.0)
beam_ratios = shift(np.sum(imp_b / mat_b))
beam_totals = shift(imp_b.sum() / mat_b.mean())
beam_rule = drift * (1 - 2 * mean_depth / depth)
assert abs(beam_ratios - beam_rule) < 2e-3    # rule is first order in drift
assert abs(beam_totals) < 5e-4

# Transmission drift changes both signals but not the erosion
imp_t, mat_t = imp * trend, mat * trend
trans_ratios = shift(np.sum(imp_t / mat_t))
trans_totals = shift(imp_t.sum() / mat_t.mean())
assert abs(trans_ratios) < 5e-4 and abs(trans_totals) > 0.01

# Dose outside the record, with the Gaussian not renormalized
full = lambda z: dose * norm.pdf(z, mean_depth, spread) / CM_PER_NM
imp_f, mat_f = signals(full, equal, yield_ratio, 1.0)
outside = norm.cdf(0, mean_depth, spread) + norm.sf(depth, mean_depth, spread)
lost = shift(np.sum(imp_f / mat_f))
assert abs(lost - outside) < 2e-4

# Boron takes the place of silicon
imp_d, mat_d = signals(profile, equal, yield_ratio, 1.0, displaced=True)
displacement = np.sum(ratios) / np.sum(imp_d / mat_d) - 1
square = quad(lambda z: profile(z)**2, 0, depth)[0] * CM_PER_NM
assert abs(displacement + square / (n_si * dose)) < 5e-5

# Unsubtracted background
with_background = lambda z: profile(z) + background
imp_g, mat_g = signals(with_background, equal, yield_ratio, 1.0)
background_shift = shift(np.sum(imp_g / mat_g))
background_dose = background * depth * CM_PER_NM
assert abs(background_shift + background_dose / (dose + background_dose)) < 5e-4

# Faster erosion in the first two cycles, same final crater depth
early = np.ones(cycles)
early[:2] = 1.5
early *= depth / early.sum()
imp_e, mat_e = signals(profile, early, yield_ratio, 1.0)
early_shift = shift(np.sum(imp_e / mat_e))
assert -0.01 < early_shift < 0

# Detector dead time lowers the strong matrix signal most
true_imp = ratios * matrix_counts
seen_imp = true_imp / (1 + true_imp * dead_time)
seen_mat = matrix_counts / (1 + matrix_counts * dead_time)
dead_shift = shift(np.sum(seen_imp / seen_mat))
assert abs(dead_shift + matrix_counts * dead_time) < 2e-4

# Random errors: propagation formula against simulated repeats
total_counts = true_imp.sum()
u_sum = np.sqrt(1 / total_counts
                + np.sum(ratios**2) / (ratios.sum()**2 * matrix_counts))
u_factor = np.sqrt(u_dose**2 + u_depth**2 + u_sum**2)
rng = np.random.default_rng(7)
trials = 5000
counts_i = rng.poisson(true_imp, size=(trials, cycles))
counts_m = rng.poisson(matrix_counts, size=(trials, cycles))
sums = np.sum(counts_i / counts_m, axis=1)
doses = dose * (1 + u_dose * rng.standard_normal(trials))
depths = depth * (1 + u_depth * rng.standard_normal(trials))
repeats = sensitivity(doses, depths, cycles, sums)
mc_sum = sums.std() / sums.mean()
mc_factor = repeats.std() / repeats.mean()
# A spread from 5000 repeats is itself uncertain by about one percent
assert abs(mc_sum / u_sum - 1) < 0.05
assert abs(mc_factor / u_factor - 1) < 0.05

wrong = dose / (depth * CM_PER_NM * ratio_sum)
assert abs(factor / wrong / cycles - 1) < 1e-12


def pct(label, value):
    print(f"{label}: {100 * value:+.3f} %")


print("GIVEN AND RESULT")
print(f"implant dose: {dose:.3e} cm^-2")
print(f"profiled depth: {depth:.1f} nm")
print(f"number of cycles: {cycles}")
print(f"summed signal ratio: {ratio_sum:.3f}")
print(f"depth per cycle: {depth / cycles:.3f} nm")
print(f"depth per cycle: {depth / cycles * CM_PER_NM:.3e} cm")
print(f"depth per cycle times sum: {depth / cycles * CM_PER_NM * ratio_sum:.3e} cm")
print(f"sensitivity factor: {factor:.4e} cm^-3")
print(f"sensitivity factor: {factor * 1e6:.4e} m^-3")
print(f"wrong factor if full depth is used: {wrong:.3e} cm^-3")
print("BORON IN SILICON, ROUGH GAUSSIAN PROFILE")
print(f"mean depth: {mean_depth:.1f} nm")
print(f"standard deviation: {spread:.1f} nm")
print(f"silicon atomic density: {n_si:.4e} cm^-3")
print(f"boron-to-silicon detected yield ratio: {yield_ratio:.3f}")
print(f"simulated summed ratio: {ratios.sum():.5f}")
print(f"total impurity / total matrix signal: {pooled:.5f}")
print(f"largest cycle ratio: {ratios.max():.4e}")
print(f"peak boron concentration: {peak:.3e} cm^-3")
print(f"peak boron / silicon density: {100 * peak / n_si:.3f} %")
print(f"worst recovery error, 9 cases: {100 * worst:.4f} %")
print("RELATIVE ERROR OF THE FACTOR")
pct("only 4 cycles", coarse)
print(f"drift, first to last cycle: {1 + drift:.2f} to {1 - drift:.2f}")
pct("beam drift, sum of ratios", beam_ratios)
pct("beam drift, first-order rule", beam_rule)
pct("beam drift, total over mean matrix", beam_totals)
pct("transmission drift, sum of ratios", trans_ratios)
pct("transmission drift, total over mean matrix", trans_totals)
pct("dose outside the record", lost)
pct("silicon displaced by boron", displacement)
print(f"assumed background: {background:.1e} cm^-3")
print(f"background dose over full depth: {background_dose:.2e} cm^-2")
pct("background not subtracted", background_shift)
pct("first 2 cycles eroding 1.5 times faster", early_shift)
print(f"matrix counts per 1 s window: {matrix_counts:.1e}")
print(f"detector dead time: {dead_time * 1e9:.1f} ns")
pct("dead time not corrected", dead_shift)
print("RANDOM UNCERTAINTY (ONE STANDARD DEVIATION)")
print(f"total impurity counts: {total_counts:.0f}")
print(f"assumed dose uncertainty: {100 * u_dose:.2f} %")
print(f"assumed depth uncertainty: {100 * u_depth:.2f} %")
print(f"summed ratio, formula: {100 * u_sum:.3f} %")
print(f"summed ratio, simulated: {100 * mc_sum:.3f} %")
print(f"factor, formula: {100 * u_factor:.2f} %")
print(f"factor, simulated: {100 * mc_factor:.2f} %")
print(f"factor uncertainty: {factor * u_factor:.2e} cm^-3")
print("all assertions hold")
```

Output:

```
GIVEN AND RESULT
implant dose: 1.000e+15 cm^-2
profiled depth: 500.0 nm
number of cycles: 200
summed signal ratio: 0.400
depth per cycle: 2.500 nm
depth per cycle: 2.500e-07 cm
depth per cycle times sum: 1.000e-07 cm
sensitivity factor: 1.0000e+22 cm^-3
sensitivity factor: 1.0000e+28 m^-3
wrong factor if full depth is used: 5.000e+19 cm^-3
BORON IN SILICON, ROUGH GAUSSIAN PROFILE
mean depth: 150.0 nm
standard deviation: 50.0 nm
silicon atomic density: 4.9940e+22 cm^-3
boron-to-silicon detected yield ratio: 4.994
simulated summed ratio: 0.40003
total impurity / total matrix signal: 0.00200
largest cycle ratio: 7.9891e-03
peak boron concentration: 7.989e+19 cm^-3
peak boron / silicon density: 0.160 %
worst recovery error, 9 cases: 0.0066 %
RELATIVE ERROR OF THE FACTOR
only 4 cycles: -6.170 %
drift, first to last cycle: 1.05 to 0.95
beam drift, sum of ratios: +2.089 %
beam drift, first-order rule: +2.000 %
beam drift, total over mean matrix: +0.008 %
transmission drift, sum of ratios: -0.007 %
transmission drift, total over mean matrix: -1.958 %
dose outside the record: +0.129 %
silicon displaced by boron: -0.113 %
assumed background: 1.0e+17 cm^-3
background dose over full depth: 5.00e+12 cm^-2
background not subtracted: -0.504 %
first 2 cycles eroding 1.5 times faster: -0.476 %
matrix counts per 1 s window: 1.0e+05
detector dead time: 20.0 ns
dead time not corrected: -0.205 %
RANDOM UNCERTAINTY (ONE STANDARD DEVIATION)
total impurity counts: 40003
assumed dose uncertainty: 2.00 %
assumed depth uncertainty: 2.00 %
summed ratio, formula: 0.501 %
summed ratio, simulated: 0.504 %
factor, formula: 2.87 %
factor, simulated: 2.92 %
factor uncertainty: 2.87e+20 cm^-3
all assertions hold
```
